# Second-order Jahn–Teller route from octahedral hexamethyltungsten towards a trigonal prism: a program that tests the result

The molecular numbers use the small basis 3-21G, STO-3G, so they illustrate the point and are not converged values.

```python
"""
Result under test: in an octahedral d0 complex the product t1u x t2g contains
T2u, the symmetry of the Bailar twist. The twist can therefore mix filled t1u
bonding orbitals with empty metal t2g orbitals and lower its force constant:
    K = K0 - 8 g^2 / D
K0: force constant without this mixing; D: orbital gap; g: linear coupling.
theta: relative rotation of two opposite faces (0 octahedron, 60 deg prism).
Q: norm of all ligand displacements, equal to R*theta for a small twist.
Real molecules: W(CH3)6, and WH6 as a relative with sigma ligands only.
Energies are in eV and lengths in angstrom unless a name says otherwise.
"""
from itertools import permutations, product
import numpy as np
from scipy.constants import physical_constants, k, e, N_A
from scipy.optimize import minimize_scalar
from pyscf import gto, scf, mp

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10
OCT_POLAR = np.degrees(np.arccos(1 / np.sqrt(3)))
AXIS = np.ones(3) / np.sqrt(3)

# ---------- group theory from the 48 explicit matrices of O_h ----------
group = []
for perm in permutations(range(3)):
    for signs in product((1, -1), repeat=3):
        matrix = np.zeros((3, 3))
        for column in range(3):
            matrix[perm[column], column] = signs[column]
        group.append(matrix)
octahedron = np.vstack([np.eye(3), -np.eye(3)])

trace = np.array([np.trace(r) for r in group])
det = np.array([np.linalg.det(r) for r in group])
parity = np.array([np.linalg.det(abs(r)) for r in group])
fixed_axes = np.array([np.trace(abs(r)) for r in group])
even = {"A1": np.ones(48), "A2": parity, "E": fixed_axes - 1,
        "T1": det * trace, "T2": parity * det * trace}
irreps = {name + "g": chi for name, chi in even.items()}
irreps.update({name + "u": chi * det for name, chi in even.items()})
names = list(irreps)
table = np.array([irreps[name] for name in names])
assert np.allclose(table @ table.T / 48, np.eye(10))


def reduce_character(chi):
    counts = table @ chi / 48
    assert np.allclose(counts, np.rint(counts), atol=1e-9)
    return {n: int(round(c)) for n, c in zip(names, counts) if c > 0.5}


# Symmetric tensors for yz, zx, xy give the action on the t2g orbitals.
d_tensors = []
for a, b in ((1, 2), (2, 0), (0, 1)):
    tensor = np.zeros((3, 3))
    tensor[a, b] = tensor[b, a] = 1 / np.sqrt(2)
    d_tensors.append(tensor)
d_rep = [np.array([[np.sum(ta * (r @ tb @ r.T)) for tb in d_tensors]
                   for ta in d_tensors]) for r in group]
chi_d = np.array([np.trace(m) for m in d_rep])
assert reduce_character(chi_d) == {"T2g": 1}
orbital_product = reduce_character(trace * chi_d)
assert orbital_product == {"A2u": 1, "Eu": 1, "T1u": 1, "T2u": 1}

move_rep = []
for r in group:
    ligand_permutation = (octahedron @ (octahedron @ r.T).T > 0.5).astype(float)
    move_rep.append(np.kron(ligand_permutation, r))
chi_move = np.array([np.trace(m) for m in move_rep])
# Metal translation cancels overall translation; rotations are T1g.
vibrations = reduce_character(chi_move - irreps["T1g"])
assert vibrations == {"A1g": 1, "Eg": 1, "T2g": 1, "T1u": 2, "T2u": 1}

# Component m: ligands on axis m+1 move along +m, those on m+2 along -m.
t2u_modes = np.zeros((18, 3))
for m in range(3):
    pattern = np.zeros((6, 3))
    for ligand in range(6):
        if ligand % 3 == (m + 1) % 3:
            pattern[ligand, m] = 0.5
        if ligand % 3 == (m + 2) % 3:
            pattern[ligand, m] = -0.5
    t2u_modes[:, m] = pattern.ravel()
t2u_projector = 3 / 48 * sum(c * m for c, m in zip(irreps["T2u"], move_rep))
assert np.allclose(t2u_projector @ t2u_modes, t2u_modes)


def directions(theta, upper_polar=OCT_POLAR, lower_polar=OCT_POLAR):
    """Unit vectors to six ligands; angles in degrees, C3 axis along 111."""
    first = np.array([2, -1, -1]) / np.sqrt(6)
    second = np.cross(AXIS, first)
    result = []
    for side, polar, start in ((1, upper_polar, theta / 2),
                               (-1, lower_polar, 180 - theta / 2)):
        for j in range(3):
            azimuth = np.radians(start + 120 * j)
            radial = np.cos(azimuth) * first + np.sin(azimuth) * second
            result.append(side * np.cos(np.radians(polar)) * AXIS
                          + np.sin(np.radians(polar)) * radial)
    return np.array(result)


assert np.allclose(directions(0), octahedron)
small = 1e-3
twist = (directions(small) - directions(-small)).ravel() / (2 * np.radians(small))
twist_t2u_share = np.linalg.norm(t2u_projector @ twist) ** 2 / (twist @ twist)
assert np.isclose(twist @ twist, 1, atol=1e-7)
assert np.isclose(twist_t2u_share, 1, atol=1e-7)
assert np.allclose(t2u_modes.T @ twist, -AXIS, atol=1e-7)
prism = directions(60)
assert np.allclose(prism[:3] - 2 * np.outer(prism[:3] @ AXIS, AXIS),
                   prism[[5, 3, 4]])  # horizontal mirror plane of a prism

levi = np.zeros((3, 3, 3))
for i, j, m in permutations(range(3)):
    levi[i, j, m] = np.linalg.det(np.eye(3)[[i, j, m]])
invariant = sum(np.kron(np.kron(r, d), t2u_modes.T @ q @ t2u_modes)
                for r, d, q in zip(group, d_rep, move_rep)) / 48
assert np.isclose(np.trace(invariant), 1)
assert np.allclose(invariant @ levi.ravel(), levi.ravel())

# ---------- Hartree-Fock calculations ----------


def solve(atoms, basis, fitted=False):
    """Energies with and without the W t2g functions, and the full solution."""
    mol = gto.M(atom=atoms, basis=basis, ecp={"W": "lanl2dz"}, verbose=0)
    labels = mol.ao_labels(fmt=None)
    t2g = [i for i, lab in enumerate(labels) if lab[0] == 0
           and lab[2][-1] == "d" and lab[3] in ("xy", "yz", "xz")]
    assert len(t2g) >= 3 and len(t2g) % 3 == 0
    mf = scf.RHF(mol)
    if fitted:
        mf = mf.density_fit()
    mf.conv_tol = 1e-8 if fitted else 1e-10
    mf.max_cycle = 100
    core = mf.get_hcore()
    blocked = core.copy()
    # A huge penalty on a coefficient removes that function from the basis.
    blocked[t2g, t2g] += 1e5
    mf.get_hcore = lambda *args: blocked
    without = mf.kernel()
    assert mf.converged
    density = mf.make_rdm1()
    mf.get_hcore = lambda *args: core
    full = mf.kernel(dm0=density)
    assert mf.converged
    return full * HARTREE, without * HARTREE, mf, t2g


def frontier(mf, t2g):
    """Top three filled orbitals, lowest three t2g ones, even-parity leak."""
    coefficients = mf.mo_coeff
    filled = mf.mol.nelectron // 2
    weight = (coefficients[t2g] * (mf.get_ovlp() @ coefficients)[t2g]).sum(0)
    upper = [j for j in range(filled, len(weight)) if weight[j] > 0.3][:3]
    lower = list(range(filled - 3, filled))
    even_functions = [i for i, lab in enumerate(mf.mol.ao_labels(fmt=None))
                      if lab[0] == 0 and lab[2][-1] in "sd"]
    leak = abs(coefficients[np.ix_(even_functions, lower)]).max()
    return lower, upper, leak


WH = 1.70


def hydride(units):
    atoms = [("W", (0, 0, 0))] + [("H", tuple(WH * u)) for u in units]
    return solve(atoms, {"W": "lanl2dz", "H": "3-21g"})


def bent(theta, y_sign):
    """Move x ligands towards +z and y ligands towards y_sign*z."""
    half = np.radians(theta / 2)
    units = octahedron.copy()
    for ligand in (0, 1, 3, 4):
        sign = 1 if ligand % 3 == 0 else y_sign
        units[ligand] = (np.cos(half) * octahedron[ligand]
                         + sign * np.sin(half) * np.array([0, 0, 1]))
    return units


h_oct = hydride(directions(0))
h_twist3 = hydride(directions(3))
h_other3 = hydride(bent(3, -1))
h_twist10 = hydride(directions(10))
h_t1u10 = hydride(bent(10, 1))
h_prism = hydride(directions(60))
h_other60 = hydride(bent(60, -1))
h_c3v = hydride(directions(60, OCT_POLAR + 15, OCT_POLAR - 15))

# Derivative of the attraction by the moving nuclei between fixed orbitals.
h_mf, h_t2g = h_oct[2:]
h_lower, h_upper, h_leak = frontier(h_mf, h_t2g)


def nuclear_coupling(q):
    pattern = (t2u_modes @ q).reshape(6, 3)
    positions = h_mf.mol.atom_coords()[1:]
    step = 1e-3
    operator = 0
    for sign in (1, -1):
        for position, shift in zip(positions, pattern):
            with h_mf.mol.with_rinv_origin(position + sign * step * shift):
                operator = operator - sign * h_mf.mol.intor("int1e_rinv")
    operator = operator / (2 * step)
    c = h_mf.mo_coeff
    block = c[:, h_lower].T @ operator @ c[:, h_upper]
    return np.linalg.svd(block, compute_uv=False) * HARTREE / BOHR


generic = np.array([0.3, -0.5, 0.8])
generic /= np.linalg.norm(generic)
singular = [nuclear_coupling(q) for q in (AXIS, np.array([0, 0, 1.0]), generic)]

WC, CH, WCH = 2.20, 1.09, 110.0


def methyl(units):
    atoms = [("W", (0, 0, 0))]
    for number, unit in enumerate(units):
        carbon = WC * unit
        atoms.append(("C", tuple(carbon)))
        towards_axis = AXIS if number < 3 else -AXIS
        up = towards_axis - (towards_axis @ unit) * unit
        up /= np.linalg.norm(up)
        side = np.cross(unit, up)
        angle = np.radians(WCH)
        for turn in np.radians([0, 120, 240]):
            bond = (-np.cos(angle) * unit + np.sin(angle)
                    * (np.cos(turn) * up + np.sin(turn) * side))
            atoms.append(("H", tuple(carbon + CH * bond)))
    return solve(atoms, {"W": "lanl2dz", "C": "3-21g", "H": "sto-3g"}, True)


PRISM_POLAR = 50.0
m_oct = methyl(directions(0))
m_twist = methyl(directions(10))
m_prism = methyl(directions(60, PRISM_POLAR, PRISM_POLAR))
m_lower, m_upper, m_leak = frontier(*m_oct[2:])
levels = m_oct[2].mo_energy * HARTREE
gap = levels[m_upper].mean() - levels[m_lower].mean()
correlation = [mp.MP2(run[2]).kernel()[0] * HARTREE for run in (m_oct, m_prism)]

# ---------- two-level model with force constants of W(CH3)6 ----------
Q10 = WC * np.radians(10)
K_full = 2 * (m_twist[0] - m_oct[0]) / Q10**2
K_zero = 2 * (m_twist[1] - m_oct[1]) / Q10**2
g = np.sqrt((K_zero - K_full) * gap / 8)
s = 4 * g**2 / K_zero
Q_min = np.sqrt(s**2 - gap**2 / 4) / g
depth = 2 * (s - gap / 2) ** 2 / s


def model_energy(q_vector):
    mixing = g * np.einsum("iam,m->ia", levi, q_vector)
    hamiltonian = np.block([[-gap / 2 * np.eye(3), mixing],
                            [mixing.T, gap / 2 * np.eye(3)]])
    occupied = np.linalg.eigvalsh(hamiltonian)[:3]
    return K_zero * (q_vector @ q_vector) / 2 + 2 * occupied.sum() + 3 * gap


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("t1u x t2g =", " + ".join(orbital_product))
print("vibrations:", " + ".join(f"{n} {name}" for name, n in vibrations.items()))
show("share of twist in T2u", twist_t2u_share, digits=6)
print("WH6, RHF, LANL2DZ / 3-21G")
show("W-H length", WH, "angstrom", 2)
show("t1u to t2g orbital gap", (h_mf.mo_energy[h_upper].mean()
     - h_mf.mo_energy[h_lower].mean()) * HARTREE, "eV")
for title, values in zip(("twist", "zeta", "generic"), singular):
    print(f"bare couplings, {title}:",
          " ".join(f"{abs(v):.4f}" for v in values), "eV/angstrom")
show("octahedron, cost of deleting t2g", h_oct[1] - h_oct[0], "eV", 6)
show("3 deg twist, energy change", h_twist3[0] - h_oct[0], "eV", 5)
show("same Q along zeta", h_other3[0] - h_oct[0], "eV", 5)
show("10 deg twist, energy change", h_twist10[0] - h_oct[0], "eV", 4)
show("10 deg twist, t2g deleted", h_twist10[1] - h_oct[1], "eV", 4)
show("t1u bend of same ligand norm", h_t1u10[0] - h_oct[0], "eV", 4)
show("rigid prism minus octahedron", h_prism[0] - h_oct[0], "eV")
show("60 deg zeta path minus octahedron", h_other60[0] - h_oct[0], "eV")
show("C3v (polar +-15 deg) minus prism", h_c3v[0] - h_prism[0], "eV")
print("W(CH3)6, RHF, LANL2DZ / 3-21G / STO-3G")
show("W-C length", WC, "angstrom", 2)
show("C-H length", CH, "angstrom", 2)
show("W-C-H angle", WCH, "deg", 1)
show("octahedral polar angle", OCT_POLAR, "deg", 2)
show("prism polar angle", PRISM_POLAR, "deg", 1)
print("top filled levels:", " ".join(f"{v:.3f}" for v in levels[m_lower]), "eV")
print("empty t2g levels:", " ".join(f"{v:.3f}" for v in levels[m_upper]), "eV")
show("mean orbital gap D", gap, "eV")
show("methyl splitting of t1u", np.ptp(levels[m_lower]), "eV")
show("octahedron, cost of deleting t2g", m_oct[1] - m_oct[0], "eV")
show("Q at 10 deg", Q10, "angstrom", 4)
show("10 deg twist, energy change", m_twist[0] - m_oct[0], "eV", 4)
show("10 deg twist, t2g deleted", m_twist[1] - m_oct[1], "eV", 4)
show("force constant K", K_full, "eV/angstrom^2")
show("force constant K0, t2g deleted", K_zero, "eV/angstrom^2")
show("effective coupling g", g, "eV/angstrom")
show("critical gap 8g^2/K0", 8 * g**2 / K_zero, "eV")
show("model minimum Q", Q_min, "angstrom")
show("model minimum as Q/R", np.degrees(Q_min / WC), "deg", 1)
show("model depth", depth, "eV")
drop = m_prism[0] - m_oct[0]
show("prism minus octahedron", drop, "eV")
show("prism minus octahedron", drop * e * N_A / 1000, "kJ/mol", 1)
show("same with t2g deleted", m_prism[1] - m_oct[1], "eV")
show("MP2 correction to difference", correlation[1] - correlation[0], "eV")
show("kT at 300 K", k * 300 / e, "eV", 4)

# ---------- tests on the computed molecules and on the model ----------
assert len(h_upper) == len(m_upper) == 3
assert h_leak < 1e-4 and m_leak < 1e-3       # top filled orbitals are odd
assert np.ptp(h_mf.mo_energy[h_lower]) < 1e-5
for values in singular:
    assert values[0] > 1e-2
    assert np.isclose(values[0], values[1], rtol=1e-4)
    assert values[2] < 1e-4 * values[0]
    assert np.isclose(values[0], singular[0][0], rtol=1e-4)
assert abs(h_oct[1] - h_oct[0]) < 1e-5       # no t2g part when octahedral
# Quartic terms remain at 3 degrees, hence the five per cent tolerance.
assert np.isclose(h_twist3[0] - h_oct[0], h_other3[0] - h_oct[0], rtol=0.05)
for octahedral, twisted in ((h_oct, h_twist10), (m_oct, m_twist)):
    assert twisted[0] < octahedral[0]        # unstable with t2g available
    assert twisted[1] > octahedral[1]        # stable once t2g is deleted
assert m_prism[0] < m_oct[0]

step = 1e-3
for direction in (AXIS, generic):
    curvature = (model_energy(step * direction) + model_energy(-step * direction)
                 - 2 * model_energy(0 * direction)) / step**2
    assert np.isclose(curvature, K_zero - 8 * g**2 / gap, rtol=1e-3, atol=1e-4)
    best = minimize_scalar(lambda q: model_energy(q * direction),
                           bounds=(0.2 * Q_min, 3 * Q_min), method="bounded",
                           options={"xatol": 1e-8})
    assert np.isclose(best.x, Q_min, rtol=1e-4)
    assert np.isclose(best.fun, -depth, rtol=1e-5, atol=1e-8)

print("every check passed")
```

Printed output:

```
t1u x t2g = A2u + Eu + T1u + T2u
vibrations: 1 A1g + 1 Eg + 1 T2g + 2 T1u + 1 T2u
share of twist in T2u: 1.000000
WH6, RHF, LANL2DZ / 3-21G
W-H length: 1.70 angstrom
t1u to t2g orbital gap: 8.296 eV
bare couplings, twist: 1.9108 1.9108 0.0000 eV/angstrom
bare couplings, zeta: 1.9108 1.9108 0.0000 eV/angstrom
bare couplings, generic: 1.9108 1.9108 0.0000 eV/angstrom
octahedron, cost of deleting t2g: 0.000000 eV
3 deg twist, energy change: -0.16043 eV
same Q along zeta: -0.15303 eV
10 deg twist, energy change: -0.9742 eV
10 deg twist, t2g deleted: 0.1087 eV
t1u bend of same ligand norm: -0.7690 eV
rigid prism minus octahedron: -4.953 eV
60 deg zeta path minus octahedron: -4.733 eV
C3v (polar +-15 deg) minus prism: -1.103 eV
W(CH3)6, RHF, LANL2DZ / 3-21G / STO-3G
W-C length: 2.20 angstrom
C-H length: 1.09 angstrom
W-C-H angle: 110.0 deg
octahedral polar angle: 54.74 deg
prism polar angle: 50.0 deg
top filled levels: -9.592 -9.584 -9.584 eV
empty t2g levels: -0.964 -0.964 -0.773 eV
mean orbital gap D: 8.686 eV
methyl splitting of t1u: 0.008 eV
octahedron, cost of deleting t2g: 1.412 eV
Q at 10 deg: 0.3840 angstrom
10 deg twist, energy change: -0.4898 eV
10 deg twist, t2g deleted: 0.1208 eV
force constant K: -6.644 eV/angstrom^2
force constant K0, t2g deleted: 1.639 eV/angstrom^2
effective coupling g: 2.999 eV/angstrom
critical gap 8g^2/K0: 43.905 eV
model minimum Q: 7.176 angstrom
model minimum as Q/R: 186.9 deg
model depth: 28.251 eV
prism minus octahedron: -3.217 eV
prism minus octahedron: -310.4 kJ/mol
same with t2g deleted: 3.385 eV
MP2 correction to difference: -0.455 eV
kT at 300 K: 0.0259 eV
every check passed
```
